Correlation length and scattering from a Gaussian rough interface

**The problem**

Electrons move in a thin transistor channel whose upper wall is rough. The height h(r) of that wall above its mean plane has zero average, rms value Δ, and the Gaussian autocorrelation

C(r) = ⟨h(r₀) h(r₀ + r)⟩ = Δ² exp(−r²/Λ²).

The length Λ is the correlation length: beyond it, heights soon cease to be related. The roughness spectrum is the two-dimensional Fourier transform

S(q) = ∫ d²r C(r) exp(−i q·r).

To first order in h, the rate at which roughness changes an electron's wavevector by q is proportional to S(q).

(a) At fixed Δ and fixed q > 0, which Λ gives the strongest scattering?

(b) Find this length for an In₂O₃ channel with sheet density n = 10¹³ cm⁻², effective mass m = 0.20 m₀, thickness L = 3.0 nm and Δ = 0.30 nm. Take q for scattering through a right angle at the Fermi energy.

(c) Does a longer correlation length strengthen scattering?

**A tempting solution**

A longer correlation length means broader bumps. Over a smooth, broad bump the phase factor seems unimportant, so it is replaced by one:

S ≈ ∫ d²r C(r) = 2πΔ² ∫₀^∞ r exp(−r²/Λ²) dr = πΔ²Λ².

This grows as Λ². It seems to follow that the strongest scattering belongs to the longest correlation length, and that the answer to (c) is yes.

**Where it fails**

The integral of C is correct, but it is S(0), not S(q). The phase q·r may be dropped only if it stays small wherever C is appreciable, that is, for r up to about Λ. The condition is

qΛ ≪ 1.

At fixed q, raising Λ eventually breaks this condition. The argument thus uses a short-length approximation to draw a conclusion about long lengths. A broad bump does vary slowly in space, but what matters is how many oscillations of exp(−i q·r) fit across it. When many fit, positive and negative contributions cancel.

**The correct spectrum**

Choose the x axis along q. The integral separates:

S(q) = Δ² [∫ exp(−x²/Λ² − iqx) dx] [∫ exp(−y²/Λ²) dy],

with both integrals from −∞ to ∞. The second equals √π Λ. In the first, complete the square:

x²/Λ² + iqx = (x + iqΛ²/2)²/Λ² + q²Λ²/4.

Expanding the square gives x²/Λ² + iqx − q²Λ²/4, and the last term restores the balance. The shift of x by an imaginary constant does not change the integral, because the Gaussian has no singularities and vanishes at both ends of the strip between the two paths. The first integral is therefore √π Λ exp(−q²Λ²/4), and

S(q) = πΔ²Λ² exp(−q²Λ²/4).

The tempting result is the prefactor; the exponential is what it lost.

Integrating over all wavevectors shows what fixed Δ implies:

∫ d²q S(q)/(2π)² = (Δ²Λ²/2) ∫₀^∞ q exp(−q²Λ²/4) dq = (Δ²Λ²/2)(2/Λ²) = Δ².

The total does not depend on Λ. Changing Λ redistributes a fixed mean-square height among wavevectors. A longer Λ gathers it near q = 0, and what is gained there is lost at larger q.

**Answer to (a)**

Take the logarithm, which has its maximum at the same place as S:

ln S = ln(πΔ²) + 2 ln Λ − q²Λ²/4.

At fixed Δ and q,

d ln S/dΛ = 2/Λ − q²Λ/2 = (4 − q²Λ²)/(2Λ).

This is positive for Λ < 2/q and negative for Λ > 2/q. The spectrum rises up to

Λ* = 2/q

and falls beyond it, so this is the global maximum. Inserting Λ*² = 4/q² gives its height:

S* = π Δ² (4/q²) exp(−1) = 4πΔ²/(e q²),

where e is here the base of natural logarithms.

With y = Λ/Λ* = qΛ/2, the curve takes a form free of parameters:

S/S* = y² exp(1 − y²).

For y ≪ 1 this grows as y², which is where the tempting solution holds. For y ≫ 1 the exponential wins. Near the top, put y = 1 + δ. The logarithm 2 ln y + 1 − y² has zero slope and second derivative −4 at y = 1, so S/S* ≈ 1 − 2δ². A 10% error in Λ then costs about 2% of the peak.

At q = 0 the exponential is absent, S(0) = πΔ²Λ² grows without limit, and there is no maximum. The factor 2 also depends on the definition of Λ. If the autocorrelation is written Δ² exp(−r²/(2ℓ²)), then Λ = √2 ℓ and the maximum lies at ℓ = √2/q. The surface is the same; only the name of the length has changed.

**Answer to (b)**

The conduction band of In₂O₃ has a single, nearly isotropic valley. With two spins, the filled Fermi circle holds n = 2πk_F²/(2π)² = k_F²/(2π) electrons per area. Since 10¹³ cm⁻² is 0.1 nm⁻²,

k_F = √(2πn) = √(0.6283) nm⁻¹ = 0.793 nm⁻¹.

Elastic scattering through an angle θ joins two wavevectors of length k, so q = 2k sin(θ/2). For a right angle,

q = √2 k_F = 1.121 nm⁻¹,

Λ* = 2/q = 1.78 nm,

S* = 4π(0.30)²/(2.718 × 1.121²) = 0.331 nm⁴.

A numerical search on the Fourier integral itself, without the closed formula, also gives 1.78 nm.

With Δ and q held fixed, other correlation lengths give:

Λ = 0.5 nm: S = 0.065 nm⁴, or 20% of the peak
Λ = 1.0 nm: S = 0.207 nm⁴, or 62%
Λ = 3.0 nm: S = 0.151 nm⁴, or 45%
Λ = 5.0 nm: S = 0.0027 nm⁴, or 0.8%

To first order in h, going from 0.5 to 1.0 nm strengthens this scattering about threefold, but going from 1.0 to 3.0 nm weakens it. At 5.0 nm the tempting formula predicts π(0.30)²(5.0)² = 7.07 nm⁴, about 2600 times too much. There qΛ = 5.6, far outside its condition.

**Answer to (c): from the spectrum to a rate**

For a given q the answer is now clear: a longer correlation strengthens scattering while Λ < 2/q and weakens it afterwards. An electron in a channel, however, scatters through many angles, hence many values of q. What happens to its whole rate needs a separate calculation.

Let E₁(L) be the energy of the lowest subband. A local thickness change h shifts it by V′h, with V′ = dE₁/dL. Between plane waves normalized in an area A, the matrix element is

M = (V′/A) ∫ d²r h(r) exp(−i q·r).

Its mean square contains ⟨h(r)h(r′)⟩ = C(r − r′). One of the two area integrals gives A, the other gives S:

⟨|M|²⟩ = V′² S(q)/A.

The golden rule sums this over final states of equal energy. Spin is conserved, so the density of final states is Am/(2πħ²), spread evenly over θ:

1/τ_tot = (2π/ħ) (Am/(2πħ²)) (1/2π) ∫ dθ V′²S(q)/A = (mV′²/(2πħ³)) ∫ dθ S(q),

with θ running over a full circle. This is the total rate of leaving the state. Resistance depends on lost forward momentum, and a deflection by θ removes the fraction 1 − cos θ. The momentum-relaxation rate 1/τ therefore has the extra factor (1 − cos θ) in the integral.

Since q² = 4k² sin²(θ/2) = 2k²(1 − cos θ), the exponent is −x(1 − cos θ), with

x = k²Λ²/2.

The angular integrals are modified Bessel functions:

I₀(x) = (1/2π) ∫ exp(x cos θ) dθ,
I₁(x) = (1/2π) ∫ cos θ exp(x cos θ) dθ.

At fixed k, with Λ² = 2x/k², the two rates are proportional to

total: G = x exp(−x) I₀,
momentum relaxation: R = x exp(−x)(I₀ − I₁).

**How the two rates depend on Λ**

Differentiating under the integral gives I₀′ = I₁ and I₁′ = (1/2π)∫cos²θ exp(x cos θ) dθ. Write cos²θ = 1 − sin²θ and integrate the sine term by parts: ∫sin²θ exp(x cos θ) dθ = (1/x)∫cos θ exp(x cos θ) dθ. Hence I₁′ = I₀ − I₁/x.

Define r = I₁/I₀ and w = x(1 − r). Then

G′ = exp(−x)[I₀ − xI₀ + xI₁] = exp(−x) I₀ (1 − w),

R′ = exp(−x)[(I₀ − I₁) − x(I₀ − I₁) + x(I₁ − I₀) + I₁]
= exp(−x) I₀ (1 − 2w).

The signs depend on w alone. From the Bessel derivatives, r′ = 1 − r/x − r², so

w′ = 1 − r − xr′ = 1 − x(1 − r²) = 1 − w(1 + r).

For x > 0, the weight exp(x cos θ) favours positive cos θ, so 0 < r < 1.

First, w starts at zero. If it ever reached 1, it would have to arrive there with w′ ≥ 0. But at w = 1 the equation gives w′ = −r < 0. Hence w stays below 1, G′ > 0, and the total rate rises with Λ at every length.

Second, wherever w = 1/2, w′ = (1 − r)/2 > 0. The level 1/2 can be crossed upward but not downward, so there is at most one crossing. Since w(1) = 0.554, the crossing exists. The momentum-relaxation rate therefore rises to a single maximum and then falls. Numerically,

x = 0.790, kΛ = √(2x) = 1.257.

For k = k_F this is Λ = 1.59 nm. It is the length that 2/q would give for q = 1.59k, a deflection of about 105°.

The long-length limits explain the contrast. For kΛ ≫ 1 only small angles matter, and q ≈ kθ. Then

total: Λ² ∫ exp(−k²Λ²θ²/4) dθ ∝ Λ,
relaxation: Λ² ∫ (θ²/2) exp(−k²Λ²θ²/4) dθ ∝ 1/Λ.

Deflections become more frequent but so slight that they cost less momentum. In the example, lengthening Λ from 1.78 to 5.0 nm raises the total rate by a factor 2.44 while resistance from roughness falls. The answer to (c) thus depends on the quantity: not always for a fixed q, not always for momentum relaxation, but always for the total rate in this unscreened model.

**What this does to the mobility**

For hard walls, E₁ = π²ħ²/(2mL²) = 208.9 meV, and

|V′| = 2E₁/L = 2 × 208.9/3.0 = 139.3 meV/nm.

Inserting S and the Bessel integrals in the rate gives

ħ/τ = (m/ħ²) V′² πΔ²Λ² exp(−x)(I₀ − I₁).

At Λ = 2/q with q² = 2k_F², x = 2k_F²/q² = 1. The last factors are exp(−1) I₀(1) w(1) = 0.3679 × 1.266 × 0.5536 = 0.258. From the Fermi energy E_F = 119.7 meV, ħ²/m = 2E_F/k_F² = 0.381 eV nm². With πΔ²Λ² = 0.900 nm⁴,

ħ/τ = (0.1393)² × 0.900 × 0.258/0.381 eV = 11.8 meV.

The mobility is the electron charge times τ/m, here 490 cm²/Vs at zero temperature. At the other lengths, to first order in h and with all else fixed, it is about 1800 (0.5 nm), 640 (1.0 nm), 870 (3.0 nm) and 1700 cm²/Vs (5.0 nm). The lowest value, 480 cm²/Vs, occurs at 1.59 nm, where momentum relaxation peaks. To first order in h, both very fine and very broad roughness of the same height are less harmful than roughness near this length.

**What changes when the assumptions change**

*Shape of the autocorrelation.* Suppose C = Δ² exp(−r/Λ), which has a sharp cusp at r = 0. With a = 1/Λ, integrating over r first and then over the polar angle φ gives

S = Δ² ∫ dφ/(a + iq cos φ)² = −Δ² (d/da)[2π/√(a² + q²)] = 2πΔ²Λ²/(1 + q²Λ²)^(3/2).

Its logarithmic slope is 2/Λ − 3q²Λ/(1 + q²Λ²), which has the sign of 2 − q²Λ². The maximum is at Λ = √2/q, or 1.26 nm here. A maximum survives, but its position moves by 29%, and for long Λ the spectrum falls only as 1/Λ, because the cusp retains fine structure.

*Screening.* Mobile electrons weaken the disturbance. In the Thomas-Fermi estimate, S is multiplied by F(q) = [q/(q + q_s)]², with q_s = 0.84 nm⁻¹ for a relative permittivity of 9. This form treats the electrons as a sheet of zero thickness, which overstates the screening in a 3 nm channel. At fixed q, F does not depend on Λ, so Λ* = 2/q is unchanged. The angle-summed rates do change. At the old relaxation maximum, the contributions to the slope are positive for q < 2/Λ, negative for q > 2/Λ, and sum to zero. F increases with q and so favours the negative ones: the rate is already falling there. The computed maximum moves from 1.59 to 1.49 nm. Screening also removes the growth of the total rate. At long Λ, F ∝ q² suppresses the small angles that caused it, and the total rate peaks at 1.87 nm.

*Temperature.* At 300 K the thermal energy, 25.9 meV, is not negligible beside E_F. Averaging over energies at fixed density, without screening, puts the lowest mobility at 1.43 nm, with the value 570 cm²/Vs.

*First order in h.* For one rms height, the linear energy shift is 41.8 meV in size. The full hard-wall shifts are −36.3 meV for a thicker channel and +49.0 meV for a thinner one, 13% less and 17% more than the linear size. These shifts test broad bumps only. For short bumps the slope of the wall matters too. Its rms value is 2Δ/Λ, which is 0.34 at Λ = 1.78 nm but 1.2 at 0.5 nm. At 0.5 nm the estimated second-order scattering is about two thirds of the first-order rate, so the mobility given for that length is only indicative. At 5.0 nm the first-order rate through a right angle is so small that two successive smaller changes of wavevector, through an intermediate state, can outweigh it. The small S(q) there does not mean that right-angle scattering is equally weak. Momentum relaxation is less affected, because smaller angles dominate it, but the mobility given for 5.0 nm is also only indicative. At Λ = 1.78 nm, ħ/τ is 10% of E_F. The level broadening follows from the total rate, which is larger by the factor I₀/(I₀ − I₁) = 1/w(1) = 1.81 at x = 1. It is about 21 meV, or 18% of E_F, so treating collisions as weak is only a rough approximation. At 5.0 nm the total rate is 2.44 times larger, about 52 meV or 44% of E_F, and the approximation is poorer still. The next subband lies 627 meV higher, well above the Fermi energy.

**Beside a real channel**

The inputs are rough values in the regime of few-nanometre In₂O₃ transistor channels; Δ and Λ depend on how the film is made and would have to be measured. The bare, hard-walled potential is an assumption that strongly affects the mobility. A barrier of 2.5 eV, a rough value, lets the wave penetrate and reduces V′² to 0.36 of its hard-wall value, if the mass is the same on both sides. Screening by a sheet of zero thickness reduces the relaxation rate at Λ = 1.78 nm to 0.33 of its bare value; including the spread of the electrons across the channel changes this factor to about 0.50. Together with the barrier, screening would raise 490 to about 4000 cm²/Vs in the first estimate and about 2700 cm²/Vs in the second. Charged defects, lattice vibrations and grain boundaries act the other way, and the model omits them. It also omits the roughness of the second wall, which adds scattering if the two walls are unrelated but reduces it if the second wall closely follows the first, because the thickness then varies less. The potential inside the channel was also taken as flat. If a single gate induces the whole density, the field at the gate-side wall is about 2 MV/cm and the band bends by about 0.28 eV across the film, more than E₁. In a self-consistent Hartree estimate, the wall-shift term V′² then becomes about 2.2 times the flat hard-wall value at the gate-side wall and 0.57 times at the far wall; with the 2.5 eV barrier the factor 0.36 becomes about 1.2 or 0.14. The mobilities above hold only for a flat well, and which wall is rough matters. Mobilities of very thin In₂O₃ channels are roughly of order 100 cm²/Vs or below, so this calculation does not predict the device mobility, nor does it show that roughness limits it.

The dependence on Λ is sturdier. For equal masses on both sides, the barrier changes V′² by the same factor at every Λ; a barrier mass of 0.5 m₀ moves the relaxation maximum only from 1.59 to 1.55 nm. For this density and a Gaussian autocorrelation, the most harmful lengths for momentum relaxation lie near 1.4 to 1.6 nm in the cases computed. At unchanged Δ, a small lengthening of Λ improves the roughness-limited mobility only when Λ is already beyond the most harmful length. A large lengthening can also carry Λ across the mobility minimum to a better value, as from 1.0 to 5.0 nm in the zero-temperature example. If Δ changes too, the factor Δ² in the rate must be included before the two surfaces are compared. The main values are in the numerical output.

Values computed for the example and the checks

```
sheet density: 1.0e+13 cm^-2
effective mass: 0.20 m0
channel thickness: 3.0 nm
rms roughness: 0.30 nm
relative permittivity: 9.0
Fermi wavevector: 0.7927 nm^-1
Fermi energy: 119.7 meV
right-angle momentum transfer q: 1.1210 nm^-1
best length 2/q: 1.7841 nm
best length, direct search: 1.7841 nm
peak spectrum: 0.3311 nm^4
ground subband energy: 208.9 meV
size of dE1/dL: 139.3 meV/nm
Lam (nm) | S(q) (nm^4) | S/peak | mobility at 0 K (cm2/Vs)
0.500 | 0.06535 | 0.1974 | 1808
1.000 | 0.20652 | 0.6237 | 636
1.784 | 0.33109 | 1.0000 | 490
3.000 | 0.15056 | 0.4547 | 873
5.000 | 0.00274 | 0.0083 | 1683
momentum relaxation peaks at x: 0.7900
momentum relaxation peaks at k*Lam: 1.2570
momentum relaxation peaks at Lam: 1.586 nm
lowest mobility at 0 K: 479 cm2/Vs
w at x = 1: 0.5536
unscreened total rate, 5 nm over best length: 2.442
Neglected effects:
best Lam, exponential autocorrelation: 1.262 nm
best Lam, exp(-r^2/(2 Lam^2)) convention: 1.262 nm
screening wavevector: 0.840 nm^-1
screened relaxation peaks at Lam: 1.490 nm
screened total rate peaks at Lam: 1.867 nm
screened/unscreened relaxation at 2/q: 0.331
temperature: 300 K
thermal energy: 25.9 meV
lowest mobility at 300 K is at Lam: 1.431 nm
that mobility: 572 cm2/Vs
barrier height: 2.5 eV
rate factor from barrier penetration: 0.357
first-order shift for one rms: 41.8 meV
full shift, thicker by one rms: -36.3 meV
full shift, thinner by one rms: 49.0 meV
hbar/tau at 2/q: 11.8 meV
hbar/tau over Fermi energy: 0.099
gap to next subband: 627 meV
```
